Spin-allowed bands of an A₂ ion: a four-state model for Ni²⁺ in MgO

1. Statement

Let t₂ and e be the two sets into which a cubic field splits the d orbitals, Δ = 10Dq > 0 the size of the splitting, and B > 0 a Racah parameter. For d³ and d⁸ ions in octahedral sites, and for d² and d⁷ ions in tetrahedral sites, take the ground term to be A₂ with maximal spin. The three transitions that keep this spin have the energies

ν₁ = 10Dq   (A₂ → T₂)
ν₂ = 15Dq + 15B/2 − S/2   (A₂ → lower T₁)
ν₃ = 15Dq + 15B/2 + S/2   (A₂ → upper T₁)
S = √[(10Dq)² − 18(10Dq)B + (15B)²]

Hence ν₂ + ν₃ − 3ν₁ = 15B. The Racah parameter C does not enter.

Premises: pure d orbitals, a rigid cubic site, no spin-orbit coupling, and a Coulomb interaction with the rotational symmetry of the free ion. Energies are quoted as wavenumbers E/(hc).

2. Two holes in five orbitals

Take Ni²⁺ (3d⁸) on a cation site of rock-salt MgO, with six oxygen neighbours on a regular octahedron. The d shell then has two holes. In the octahedral field an electron in e lies Δ above one in t₂, so a hole in t₂ costs Δ more than a hole in e. Set the energy of a hole in e to zero.

Real orbitals, with a common radial factor and normalisation left out:

e:  θ = (2z² − x² − y²)/2,  ε = (√3/2)(x² − y²)
t₂: ξ = √3 yz,  η = √3 xz,  ζ = √3 xy

For parallel spins the orbital part is antisymmetric. Write [ab] = (a(1)b(2) − b(1)a(2))/√2, so that [ba] = −[ab]. Five orbitals give ten such pairs.

3. The interaction, and why C drops out

Two d holes with an antisymmetric orbital part have total L = 3 (term ³F) or L = 1 (term ³P). With Slater integrals F⁰, F², F⁴ define

A = F⁰ − F⁴/9,  B = F²/49 − 5F⁴/441,  C = 5F⁴/63.

Up to a constant common to all hole pairs, the term energies are

E(³F) = A − 8B,  E(³P) = A + 7B.

C is absent from both, and their difference is 15B.

With l in units of ħ, l₁·l₂ = [L(L+1) − 12]/2. This is 0 for L = 3 and −5 for L = 1. On the triplet pairs the interaction is therefore

V = E(³F) − 3B l₁·l₂.

Drop the constant E(³F). Put l = −iD with D = r × ∇, so that V = 3B D₁·D₂. Differentiating the orbitals gives:

orbital | Dx | Dy | Dz
θ | √3 ξ | −√3 η | 0
ε | ξ | η | −2ζ
ξ | −√3 θ − ε | −ζ | η
η | ζ | √3 θ − ε | −ξ
ζ | −η | ξ | 2ε

4. Four pairs that close

Apply V to a pair by letting the same component of D act on both members, then sum over x, y, z.

V[θε] = 0. The x and y terms contain [ξξ] and [ηη], which vanish, and Dzθ = 0.

V[θζ] = 3B(−√3[ξη] + √3[ξη]) = 0.

V[εζ] = 3B(4[εζ] − 2[ξη]) = 12B[εζ] − 6B[ξη].

V[ξη] = 3B([ξη] − 2[εζ]) = 3B[ξη] − 6B[εζ].

Now add the field, Δ for each hole in t₂:

[θε]: energy 0. This is A₂.
[θζ]: energy Δ. This is one component of T₂.
[εζ] and [ξη]: one component of each T₁ level, with the matrix

| Δ + 12B    −6B     |
| −6B        2Δ + 3B |

No pair outside these four is reached. The statement concerns four distinct levels, which need at least four states, so this is the smallest model that contains them all.

5. Closed solution

The diagonal elements differ by Δ − 9B and the coupling has size 6B. Therefore

ν₁ = Δ
ν₂ = (3Δ + 15B − S)/2
ν₃ = (3Δ + 15B + S)/2
S = √[(Δ − 9B)² + (12B)²]

Expanding the square gives S² = Δ² − 18ΔB + (15B)², which is the root in section 1.

The sum rule is the trace of the matrix. The two T₁ pairs hold 1 + 2 = 3 holes in t₂, which gives 3Δ = 3ν₁. Their diagonal interaction energies add to 12B + 3B = 15B. Mixing leaves the trace unchanged.

The determinant gives a second relation: ν₂ν₃ = Δ(2Δ + 27B).

Order of the bands. Both T₁ energies are roots of

p(ν) = (ν − Δ)(ν − 2Δ) − 3B(5ν − 9Δ).

Here p(Δ) = 12BΔ > 0, p(9Δ/5) = −4Δ²/25 < 0 and p(2Δ) = −3BΔ < 0. Since p opens upward,

ν₁ < ν₂ < 9ν₁/5 and ν₃ > 2ν₁.

Mixing. The lower T₁ state contains [ξη] with weight

w = [1 − (Δ − 9B)/S]/2.

It holds 1 + w holes in t₂ on average, and the upper state holds 2 − w. These are also the slopes ∂ν₂/∂Δ and ∂ν₃/∂Δ at fixed B. They add to 3.

6. Numbers

A case in whole numbers: at Δ = 9B the diagonal elements coincide and S = 12B. Then ν₁ = 9B, ν₂ = 15B, ν₃ = 27B, and 15B + 27B − 27B = 15B. Because S ≥ 12B, this is also the smallest separation of the two T₁ levels at given B.

For a model Ni²⁺ site take the assumed parameters Δ = 8500 cm⁻¹ and B = 900 cm⁻¹. Then S = 10807 cm⁻¹ and:

band | energy (cm⁻¹) | photon energy (eV)
ν₁ | 8500.0 | 1.05
ν₂ | 14096 | 1.75
ν₃ | 24904 | 3.09

The sum ν₂ + ν₃ − 3ν₁ is 13500 cm⁻¹, which equals 15B. The weight is w = 0.481: the lower T₁ state is a strong mixture of the two pairs, yet the sum rule holds without a correction.

7. Comparison with the general statement

All ten states. A rotation by 120° about [111] permutes ξ, η, ζ cyclically and commutes with the Hamiltonian. Applied to [θζ] and to the two T₁ pairs, it yields the other two components of each triply degenerate level. The count is 1 + 3 + 3 + 3 = 10. The four-state model thus has every energy of the full triplet problem and omits repeated copies.

Free-ion basis. In the T₁ block the combinations ([εζ] + 2[ξη])/√5 and (2[εζ] − [ξη])/√5 belong to ³F and ³P. In this basis the block reads

| 9Δ/5     −2Δ/5       |
| −2Δ/5    6Δ/5 + 15B  |

Trace and determinant are the same, so the bands are the same. The interaction is now diagonal and the field does the mixing.

The other ions. Five parallel spins in five d orbitals form a spherically symmetric set. A filled set adds a constant, and two vacancies in it interact like two particles, up to a constant. Hence:

d⁸, octahedral: one spin set full, two holes in the other.
d³, octahedral: two holes in one spin set, the other set empty.
d², tetrahedral: two electrons in one spin set.
d⁷, tetrahedral: one spin set full, two electrons in the other.

For an octahedral site holes prefer e. For a tetrahedral site electrons prefer e, with Δ the positive distance from e up to t₂. Each case is two particles in five orbitals with e below t₂, which is the Hamiltonian solved above. Δ and B take the values of the ion in question.

8. From bands back to parameters

Δ is read off as ν₁. The sum rule gives B = (ν₂ + ν₃ − 3ν₁)/15.

With one T₁ band missing, solve p(ν) = 0 for B:

B = (ν − ν₁)(ν − 2ν₁)/[3(5ν − 9ν₁)],  ν = ν₂ or ν₃.

The denominator cannot vanish, since p(9ν₁/5) is not zero.

Three bands and two parameters leave one condition. Eliminating B between trace and determinant gives

5ν₂ν₃ − 9ν₁(ν₂ + ν₃) + 17ν₁² = 0.

The sum rule by itself assigns a B to any three readings. This condition decides whether the readings fit the model.

Reading errors. If each band position is off by at most δ, the sum rule puts B off by at most (1 + 1 + 3)δ/15 = δ/3. For δ = 150 cm⁻¹ that is 50.0 cm⁻¹.

In the two-band formula, at fixed ν₁,

∂B/∂ν₂ = (ν₃ − ν₂)/[3(9ν₁ − 5ν₂)],
∂B/∂ν₃ = (ν₃ − ν₂)/[3(5ν₃ − 9ν₁)].

For the model site these slopes are 0.599 and 0.0750. At fixed ν₁, a small error in ν₃ therefore disturbs B less than an equal error in ν₂.

9. Problems

Problem 1. Made-up readings for a d⁸ octahedral site are ν₁ = 9000 cm⁻¹ and ν₃ = 25800 cm⁻¹. Find B and the missing band.

Answer. The two-band formula gives B = 910.0 cm⁻¹. The sum rule then gives ν₂ = 3ν₁ + 15B − ν₃ = 14850 cm⁻¹.

Problem 2. Someone assigns three bands with the ratios ν₁ : ν₂ : ν₃ = 1 : 2 : 3. Can they be the three spin-allowed bands of this model with B > 0?

Answer. No. The order relation demands ν₂ < 9ν₁/5. The condition of section 8 also fails: in units of ν₁² its left side is 30 − 45 + 17 = 2, not zero.

Problem 3. Find the bands at B = 0 and at Δ = 0.

Answer. At B = 0, S = Δ, so ν₂ = Δ and ν₃ = 2Δ: the bands count holes moved from e to t₂. At Δ = 0, S = 15B, so ν₁ = ν₂ = 0 and ν₃ = 15B: the free-ion distance from ³F to ³P remains.